# How collinear three-body correlations reveal alternating bonds hidden in one peak: test program

```python
"""
Result under test: in a row of atoms with alternating mean bonds a-delta and
a+delta, each with thermal width sigma and with correlation rho between the two
bonds at one atom, the bond-length distribution has two maxima only if
delta > sigma, but the joint distribution of two collinear bonds at one atom has
two maxima already if delta > sigma*sqrt((1-rho)/2).
Symbols: k_bond, k_site = springs between neighbours and to the lattice site;
r1, r2 = the two bond lengths at one atom; d = r1 - r2. Lengths are in pm.
The sampled network has three such rows crossing at every atom.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

a, delta = 300.0, 14.5
k_bond, k_site = 11.0, 5.0
temperature, mass_u = 300.0, 100.0
angle_limit = 155.0
kT = const.k * temperature
PM2 = 1e24                                   # m^2 to pm^2

# ---------- thermal width and correlation from the springs ----------
x = k_site / (2 * k_bond)
lam = 1 + x - np.sqrt(x * x + 2 * x)
G0 = kT / np.sqrt(k_site**2 + 4 * k_bond * k_site) * PM2
var = 2 * G0 * (1 - lam)
sigma = np.sqrt(var)
rho = -(1 - lam) / 2


def chain_covariance(k_short, k_long, n=200):
    """Covariance of the two bonds at one atom, from the full force matrix."""
    force = np.eye(n) * k_site
    for i in range(n):
        j = (i + 1) % n
        k = k_short if i % 2 == 0 else k_long
        force[i, i] += k
        force[j, j] += k
        force[i, j] -= k
        force[j, i] -= k
    u_cov = np.linalg.inv(force) * kT * PM2
    bonds = np.zeros((2, n))
    bonds[0, 100], bonds[0, 101] = -1, 1      # short bond
    bonds[1, 101], bonds[1, 102] = -1, 1      # long bond
    return bonds @ u_cov @ bonds.T


thermal = chain_covariance(k_bond, k_bond)
assert np.allclose(thermal, var * np.array([[1, rho], [rho, 1]]), rtol=1e-8)

# ---------- densities on a grid and their maxima ----------
grid = np.arange(-110, 110.25, 0.5)
R1, R2 = np.meshgrid(grid, grid, indexing="ij")


def gauss1(center, variance):
    return np.exp(-(grid - center)**2 / (2 * variance)) / np.sqrt(
        2 * np.pi * variance)


def gauss2(c1, c2, cov):
    inv = np.linalg.inv(cov)
    y1, y2 = R1 - c1, R2 - c2
    q = inv[0, 0] * y1**2 + 2 * inv[0, 1] * y1 * y2 + inv[1, 1] * y2**2
    return np.exp(-q / 2) / (2 * np.pi * np.sqrt(np.linalg.det(cov)))


def maxima1(f):
    return int(np.sum((f[1:-1] > f[:-2]) & (f[1:-1] > f[2:])))


def maxima2(f):
    core = f[1:-1, 1:-1]
    top = np.ones(core.shape, bool)
    n = f.shape[0]
    for i in range(3):
        for j in range(3):
            if (i, j) != (1, 1):
                top &= core > f[i:n - 2 + i, j:n - 2 + j]
    return int(top.sum())


def pair_density(dl):
    return 0.5 * (gauss1(-dl, var) + gauss1(dl, var))


def alternating(dl, cov):
    return 0.5 * (gauss2(-dl, dl, cov) + gauss2(dl, -dl, cov[::-1, ::-1]))


def equal_cov(correlation):
    return var * np.array([[1, correlation], [correlation, 1]])


# thresholds: count maxima just below and just above the predicted values
assert maxima1(pair_density(0.97 * sigma)) == 1
assert maxima1(pair_density(1.03 * sigma)) == 2
for c in (-0.5, rho, 0.0, 0.3):
    limit = sigma * np.sqrt((1 - c) / 2)
    assert maxima2(alternating(0.97 * limit, equal_cov(c))) == 1
    assert maxima2(alternating(1.03 * limit, equal_cov(c))) == 2

# the example itself, also with the radial weights of g(r)
pair = pair_density(delta)
joint = alternating(delta, thermal)
n_pair, n_joint = maxima1(pair), maxima2(joint)
assert n_pair == 1 and n_joint == 2
assert maxima1(pair / (a + grid)**2) == 1
assert maxima2(joint / ((a + R1)**2 * (a + R2)**2)) == 2

# position and height of the maxima along d
var_d = 2 * var * (1 - rho)
d_peak = brentq(lambda d: d - 2 * delta * np.tanh(2 * delta * d / var_d),
                1.0, 2 * delta)
height = np.exp(-d_peak**2 / (2 * var_d)) * np.cosh(2 * delta * d_peak / var_d)
i, j = np.unravel_index(np.argmax(joint), joint.shape)
mid = len(grid) // 2
assert abs(abs(grid[i] - grid[j]) - d_peak) < 1.01      # grid step in d
assert abs(grid[i] + grid[j]) < 1.01
assert abs(joint[i, j] / joint[mid, mid] - height) < 2e-3

# same bonds in random order: same bond-length distribution, other joint one
same_kind = 0.5 * (gauss2(-delta, -delta, thermal)
                   + gauss2(delta, delta, thermal))
random_order = 0.5 * (joint + same_kind)
assert np.allclose(joint.sum(1), random_order.sum(1), atol=1e-7)
n_random = maxima2(random_order)
assert n_random == 1

# all 15 bond pairs of the crossed rows: 3 collinear, 12 perpendicular
perpendicular = np.outer(pair, pair)
n_all = maxima2(0.2 * joint + 0.8 * perpendicular)
assert n_all == 1

# ---------- sampled network of crossed rows ----------
rng = np.random.default_rng(7)
L = 80
coords = []
for axis in range(3):
    wave = 2 * np.pi * np.arange(L // 2 + 1) / L
    amp = np.sqrt(kT * PM2 / (k_site + 2 * k_bond * (1 - np.cos(wave))))
    shape = [1, 1, 1]
    shape[axis] = -1
    noise = np.fft.rfft(rng.normal(size=(L, L, L)), axis=axis)
    u = np.fft.irfft(noise * amp.reshape(shape), n=L, axis=axis)
    static = delta / 2 * (-1.0)**np.arange(L)
    coords.append(u + static.reshape(shape))


def separation(step):
    """Vectors from every atom to the atom displaced by the lattice step."""
    back = tuple(-s for s in step)
    return np.array([(step[k] * a + np.roll(coords[k], back, axis=(0, 1, 2))
                      - coords[k]).ravel() for k in range(3)])


steps = [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, 1), (0, 0, -1)]
lengths, units = [], []
for step in steps:
    v = separation(step)
    r = np.sqrt((v**2).sum(0))
    lengths.append(r)
    units.append(v / r)


def window_counts(d, half=3.0):
    centre = np.sum(np.abs(d) < half)
    side = np.sum(np.abs(np.abs(d) - d_peak) < half) / 2
    return np.array([centre, side], float)


cos_limit = np.cos(np.radians(angle_limit))
count_limited, count_all = np.zeros(2), np.zeros(2)
first, second = [], []
for p in range(6):
    for q in range(p + 1, 6):
        cosine = (units[p] * units[q]).sum(0)
        keep = cosine <= cos_limit
        count_all += window_counts(lengths[p] - lengths[q])
        if keep.any():
            r1, r2 = lengths[p][keep], lengths[q][keep]
            count_limited += window_counts(r1 - r2)
            first.append(r1)
            second.append(r2)
first, second = np.concatenate(first), np.concatenate(second)
kept_share = len(first) / (15 * L**3)
kept_collinear = len(first) / (3 * L**3)
height_sampled = count_limited[1] / count_limited[0]
height_all = count_all[1] / count_all[0]
cov_formula = rho * var - delta**2
cov_sampled = np.mean(first * second) - first.mean() * second.mean()
assert abs(height_sampled - height) < 0.02     # counting noise, transverse motion
assert height_sampled > 1.02 and height_all < 1.0
assert abs(cov_sampled - cov_formula) < 6.0    # transverse motion, selection

bond = np.concatenate([lengths[0], lengths[2], lengths[4]])
dev = bond - bond.mean()
top_sampled = np.sum(np.abs(dev) < 2) / (
    np.sum(np.abs(np.abs(dev) - delta) < 2) / 2)
top_formula = pair[mid] / np.interp(delta, grid, pair)
assert abs(top_sampled - top_formula) < 0.02 and top_sampled > 1.05
length_shift = bond.mean() - a

# ---------- size of neglected effects ----------
cut = 360.0
beyond = np.mean(bond > cut)
diagonals = [(1, 1, 0), (1, -1, 0), (1, 0, 1), (1, 0, -1), (0, 1, 1), (0, 1, -1)]
intrude = np.mean([np.mean((separation(s)**2).sum(0) < cut**2)
                   for s in diagonals])
assert beyond < 0.02 and intrude < 0.02

k_short, k_long = 14.0, 8.0
uneven = chain_covariance(k_short, k_long)
pair_uneven = 0.5 * (gauss1(-delta, uneven[0, 0]) + gauss1(delta, uneven[1, 1]))
n_pair_uneven = maxima1(pair_uneven)
n_joint_uneven = maxima2(alternating(delta, uneven))
assert n_pair_uneven == 1 and n_joint_uneven == 2

static_limit = np.sqrt((4 * delta**2 - var_d) / 2)
assert maxima2(alternating(delta, thermal
                           + (0.85 * static_limit)**2 * np.eye(2))) == 2
assert maxima2(alternating(delta, thermal
                           + (1.15 * static_limit)**2 * np.eye(2))) == 1

fault_limit = next(w for w in np.arange(0, 0.505, 0.01)
                   if maxima2((1 - w) * joint + w * same_kind) == 1)

q = 2 * np.pi * (np.arange(2000) + 0.5) / 2000
mass = mass_u * const.atomic_mass
omega = np.sqrt((k_site + 2 * k_bond * (1 - np.cos(q))) / mass)
u2 = const.hbar / (2 * mass * omega) / np.tanh(const.hbar * omega / (2 * kT))
var_quantum = np.mean(u2 * 2 * (1 - np.cos(q))) * PM2
quantum_rise = 100 * (var_quantum / var - 1)
assert 0 < quantum_rise < 5

T_split = temperature * (delta / sigma)**2
T_merge = T_split * 2 / (1 - rho)
assert T_split < temperature < T_merge

print(f"mean bond length a: {a:.1f} pm")
print(f"distortion delta: {delta:.1f} pm")
print(f"short and long mean bonds: {a-delta:.1f} and {a+delta:.1f} pm")
print(f"bond spring, site spring: {k_bond:.1f} and {k_site:.1f} N/m")
print(f"temperature: {temperature:.0f} K, mean mass: {mass_u:.0f} u")
print(f"decay factor lambda: {lam:.4f}")
print(f"site variance G0: {G0:.1f} pm^2")
print(f"thermal bond width sigma: {sigma:.2f} pm")
print(f"thermal bond correlation rho: {rho:.4f}")
print(f"ratio delta/sigma: {delta/sigma:.4f}")
print(f"joint threshold for delta/sigma: {np.sqrt((1-rho)/2):.4f}")
print(f"smallest delta, two joint maxima: {sigma*np.sqrt((1-rho)/2):.2f} pm")
print(f"maxima of pair distribution: {n_pair}")
print(f"maxima of joint distribution, collinear: {n_joint}")
print(f"maxima of joint distribution, random order: {n_random}")
print(f"maxima of joint distribution, all angles: {n_all}")
print(f"variance of d about each centre: {var_d:.1f} pm^2")
print(f"position of maxima in d: +/-{d_peak:.2f} pm")
print(f"bonds at a joint maximum: {a-d_peak/2:.1f} and {a+d_peak/2:.1f} pm")
print(f"maximum/saddle height, formula: {height:.4f}")
print(f"side/centre count in d, sampled, limited: {height_sampled:.4f}")
print(f"side/centre count in d, sampled, all angles: {height_all:.4f}")
print(f"pair density at a over a+/-delta, formula: {top_formula:.4f}")
print(f"pair density at a over a+/-delta, sampled: {top_sampled:.4f}")
print(f"covariance of r1 and r2, formula: {cov_formula:.1f} pm^2")
print(f"covariance of r1 and r2, sampled: {cov_sampled:.1f} pm^2")
print(f"thermal part of covariance: {rho*var:.1f} pm^2")
print(f"atoms sampled: {L**3}")
print(f"angular limit: {angle_limit:.0f} degrees")
print(f"share of all bond pairs kept: {kept_share:.4f}")
print(f"kept pairs per collinear pair: {kept_collinear:.4f}")
print(f"bond-length density splits below (fixed delta): {T_split:.0f} K")
print(f"joint maxima merge above (fixed delta): {T_merge:.0f} K")
print(f"bond lengthening by transverse motion: {length_shift:.2f} pm")
print(f"quantum rise of bond variance: {quantum_rise:.2f} %")
print(f"uneven springs short, long: {k_short:.0f} and {k_long:.0f} N/m")
print(f"uneven widths: {uneven[0,0]**0.5:.2f} and {uneven[1,1]**0.5:.2f} pm")
print(f"uneven springs, pair maxima: {n_pair_uneven}")
print(f"uneven springs, joint maxima: {n_joint_uneven}")
print(f"static bond spread that merges maxima: {static_limit:.2f} pm")
print(f"share of s,s and l,l faults that merges joint maxima: {fault_limit:.2f}")
print(f"first neighbours beyond {cut:.0f} pm: {100*beyond:.3f} %")
print(f"second neighbours within {cut:.0f} pm: {100*intrude:.3f} %")
print("success")
```

Running it gives:

```
mean bond length a: 300.0 pm
distortion delta: 14.5 pm
short and long mean bonds: 285.5 and 314.5 pm
bond spring, site spring: 11.0 and 5.0 N/m
temperature: 300 K, mean mass: 100 u
decay factor lambda: 0.5158
site variance G0: 264.6 pm^2
thermal bond width sigma: 16.01 pm
thermal bond correlation rho: -0.2421
ratio delta/sigma: 0.9058
joint threshold for delta/sigma: 0.7881
smallest delta, two joint maxima: 12.62 pm
maxima of pair distribution: 1
maxima of joint distribution, collinear: 2
maxima of joint distribution, random order: 1
maxima of joint distribution, all angles: 1
variance of d about each centre: 636.6 pm^2
position of maxima in d: +/-22.25 pm
bonds at a joint maximum: 288.9 and 311.1 pm
maximum/saddle height, formula: 1.0569
side/centre count in d, sampled, limited: 1.0526
side/centre count in d, sampled, all angles: 0.8239
pair density at a over a+/-delta, formula: 1.1116
pair density at a over a+/-delta, sampled: 1.1206
covariance of r1 and r2, formula: -272.3 pm^2
covariance of r1 and r2, sampled: -267.9 pm^2
thermal part of covariance: -62.0 pm^2
atoms sampled: 512000
angular limit: 155 degrees
share of all bond pairs kept: 0.1992
kept pairs per collinear pair: 0.9959
bond-length density splits below (fixed delta): 246 K
joint maxima merge above (fixed delta): 396 K
bond lengthening by transverse motion: 1.76 pm
quantum rise of bond variance: 1.05 %
uneven springs short, long: 14 and 8 N/m
uneven widths: 14.85 and 17.62 pm
uneven springs, pair maxima: 1
uneven springs, joint maxima: 2
static bond spread that merges maxima: 10.11 pm
share of s,s and l,l faults that merges joint maxima: 0.33
first neighbours beyond 360 pm: 0.155 %
second neighbours within 360 pm: 0.731 %
success
```
